\section*{Polar Ge/GaAs(001) interfaces: diverging potential and composition-dependent band offsets}

\section{A choice to make before the calculation}

To compute the band offset between Ge and GaAs along (001), one must first decide which atoms occupy the planes at the junction. The obvious choice is to stop Ge at one plane and start GaAs at the next. If the GaAs layer begins with Ga and ends with As, the resulting cell contains an electric field. As long as no free carriers appear, thickening both layers then makes the potential drop larger instead of converging the offset. Mixing Ge with Ga, or Ge with As, in equal parts in one plane at each junction removes the field, but these two choices give different offsets. Composition at the junction is therefore part of the question, not a detail to be settled afterwards.

The abrupt junction is not forbidden as an arrangement of atoms. What cannot persist as the layer thickens is an abrupt junction that is also insulating and uncompensated. Either carriers appear or the atoms rearrange.

\section{Charged planes and bond counting}

Both crystals are placed on one diamond-type lattice with cubic constant $a$. Atomic planes are $d=a/4$ apart, and each has one atom per area $A=a^2/2$. The core charges are $Z=4$ for Ge, 3 for Ga and 5 for As. Atoms stay on ideal sites, and a mixed plane is given its mean core charge. Rydberg atomic units are used, so $e^2=2$. $V$ denotes the potential energy of an electron, opposite in sign to the electrostatic potential.

Let each atom give $Z/4$ electrons to each of its four bonds. A full bond needs two. A Ge--Ga bond receives $7/4$ and a Ge--As bond $9/4$. Each interface atom has two bonds across the junction, so the excess per interface atom is
\begin{equation}
2\left(\tfrac74-2\right)=-\tfrac12\ \text{(Ge--Ga)},\qquad
2\left(\tfrac94-2\right)=+\tfrac12\ \text{(Ge--As)}.
\label{count}
\end{equation}
Bonds inside either crystal have no excess, since $(4+4)/4=(3+5)/4=2$.

If all bonds are nevertheless kept full, this mismatch becomes a charge. Four electrons, two in each of two bonds, lie between neighbouring planes. Place them at the midpoint, then move two to the plane below and two to the plane above. The opposite displacements create no net dipole. Each plane ends with four electrons and has charge
\begin{equation}
q=Z-4,
\end{equation}
which is 0 for Ge, $-1$ for Ga and $+1$ for As.

In GaAs the bond charge really lies nearer to As. An As site has a symmetry that rotates the crystal by $90^\circ$ about $z$ and reverses $z$. Bonds above and below As are therefore displaced by equal and opposite amounts, and their dipoles cancel in each period. Displacements near the junction can change its dipole, but not the charge $\pm\frac12$. The count thus needs filled bonds and this symmetry, but not a small difference between the cores.

\section{Why the potential grows}

A plane of charge $Q$ (in units of $e$ per area $A$) produces a field $2\pi eQ/A$ pointing away from it on each side if $Q>0$. An electron is attracted to such a plane, so its energy rises with distance. At $n$ plane spacings,
\begin{equation}
V=\frac{2\pi e^2Q}{A}\,|n|d
 =\frac{4\pi Q}{a^2/2}\,\frac a4\,|n|
 =\frac{2\pi}{a}\,Q|n| .
\label{sheet}
\end{equation}
Consider a neutral stack. Between two planes, the charge $Q_L$ on the left contributes slope $+2\pi Q_L/a$, and the charge on the right, $-Q_L$, contributes the same amount. Hence
\begin{equation}
V_{n+1}-V_n=\frac{4\pi}{a}\,Q_L .
\label{slope}
\end{equation}

For an abrupt layer $-1,+1,-1,+1,\ldots$ embedded in Ge, the enclosed charge is $-1,0,-1,0,\ldots$, with mean $-\frac12$. This is the bond count of Eq.~(\ref{count}). The mean bare slope is $-2\pi/a$ per plane.

Electrons screen a slowly varying field by the dielectric constant $\varepsilon$. With $\varepsilon_{\rm s}$ for the III--V crystal, the magnitude of the drop across $n$ planes is
\begin{equation}
D_n=\frac{2\pi}{a\varepsilon_{\rm s}}\,n .
\label{drop}
\end{equation}
Screening reduces the slope but cannot remove it, because an insulator has a finite $\varepsilon$. Within linear screening the field energy also grows with $n$. Charging the two interfaces gradually from 0 to $\frac12$ makes the drop grow in proportion, so the work per interface atom is $\frac12\cdot\frac12D_n=\pi n/(2a\varepsilon_{\rm s})$.

\subsection*{The same fault in a periodic cell}

Periodic repetition hides the divergence but does not cure it. Let the slopes be $s_{\rm s}$ in $n_{\rm s}$ III--V planes and $s_{\rm g}$ in $n_{\rm g}$ group-IV planes, with dielectric constants $\varepsilon_{\rm s}$ and $\varepsilon_{\rm g}$. The interface charge fixes the jump of $\varepsilon s$, and periodicity requires zero total drop:
\begin{equation}
\varepsilon_{\rm s}s_{\rm s}-\varepsilon_{\rm g}s_{\rm g}=-\frac{2\pi}{a},
\qquad n_{\rm s}s_{\rm s}+n_{\rm g}s_{\rm g}=0 .
\end{equation}
The second equation gives $s_{\rm g}=-s_{\rm s}n_{\rm s}/n_{\rm g}$. Substitution in the first gives
\begin{equation}
s_{\rm s}=-\frac{2\pi/a}{\varepsilon_{\rm s}+\varepsilon_{\rm g}n_{\rm s}/n_{\rm g}},
\qquad
n_{\rm s}|s_{\rm s}|=\frac{2\pi/a}{\varepsilon_{\rm s}/n_{\rm s}+\varepsilon_{\rm g}/n_{\rm g}} .
\end{equation}
Both materials carry a field, and the drop grows without limit when both are thickened together. If only the III--V layer is thickened, the drop tends to $2\pi n_{\rm g}/(a\varepsilon_{\rm g})$. That apparent convergence is set by the thickness of the other material.

\section{What stops the growth}

The drop raises filled states on one side of the layer towards empty states on the other. When it has used up the available gap, electrons transfer. Suppose $\nu$ holes per interface atom collect on the Ge--Ga side and $\nu$ electrons on the Ge--As side. The mean enclosed charge is then $-\frac12+\nu$. If the drop inside the layer is held at a finite value $\Delta$,
\begin{equation}
\frac{4\pi}{a\varepsilon_{\rm s}}\left(\tfrac12-\nu\right)n=\Delta
\quad\Longrightarrow\quad
\nu=\frac12-\frac{a\varepsilon_{\rm s}\Delta}{4\pi n}.
\label{carriers}
\end{equation}
As $n\to\infty$, $\nu$ approaches one half and the mean field vanishes as $1/n$. The infinite potential belongs to the carrier-free state, not to the electronic ground state.

This also limits the energetic argument for mixing. Without carriers, the abrupt layer must eventually lose to a field-free one, because its energy grows with thickness. With carriers, its cost stays finite, and the preferred structure depends on a comparison of finite interface energies, which the present argument does not supply.

\section{Neutral interfaces and their dipoles}

Let the first substituted plane have charge $-x$, with $+1,-1,\ldots$ after it. It is a Ge plane with a fraction $x$ of Ga. The enclosed charges alternate between $-x$ and $1-x$, so the mean slope is
\begin{equation}
s=\frac{4\pi}{a\varepsilon_{\rm s}}\left(\tfrac12-x\right).
\label{xlaw}
\end{equation}
Without carriers, the field within this one-plane family vanishes only at $x=\frac12$. Bond counting agrees: the bonds on the Ge side have excess $-x/2$, those on the III--V side $(1-x)/2$, and the sum is $\frac12-x$.

Zero field still leaves a constant step. For $-\frac12,+1,-1,\ldots$ the enclosed charge alternates between $-\frac12$ and $+\frac12$. By Eq.~(\ref{slope}), with $V=0$ in Ge, the bare potential at successive planes is
\begin{equation}
0,\ -\frac{2\pi}{a},\ 0,\ -\frac{2\pi}{a},\ldots
\end{equation}
It is linear between planes, so its mean is $-\pi/a$.

To include screening, treat the III--V crystal as Ge with substituted cores and keep first order in $q$. Average $V$ over one plane spacing, which removes the ripple that the lattice adds to a uniform field. One substituted plane then produces
\begin{equation}
V(z)=q\left[\frac{2\pi}{a\varepsilon_{\rm g}}\frac{|z|}{d}+w(z)\right],
\label{response}
\end{equation}
where $w$ describes the local departure from macroscopic screening. The Ge site has the same symmetry reversing $z$, so $w$ is even. Any constant it approaches far away is equal on both sides and cancels from a neutral stack. The remaining local part cancels from the average over a III--V period, because planes $+1$ and $-1$ contribute equal areas of opposite sign. The line-up, meaning the average $V$ in the III--V crystal minus that in Ge, is therefore the bare value divided by $\varepsilon_{\rm g}$:
\begin{equation}
L_{\text{Ge--Ga}}=-\frac{\pi}{a\varepsilon_{\rm g}},\qquad
L_{\text{Ge--As}}=+\frac{\pi}{a\varepsilon_{\rm g}} .
\label{lineup}
\end{equation}
The second result follows by reversing all charges. The difference is
\begin{equation}
L_{\text{Ge--As}}-L_{\text{Ge--Ga}}=\frac{2\pi}{a\varepsilon_{\rm g}}
\ \text{Ry}.
\label{difference}
\end{equation}

Deep inside, both layers are the same III--V crystal apart from this constant. Valence and conduction edges move with it equally. If the valence offset is defined as $E_v({\rm Ge})-E_v({\rm GaAs})$, it is larger at the Ge--Ga mixed interface, where the GaAs levels lie lower.

\subsection*{Spreading the mixing over two planes}

Let the first two planes have charges $q_1$ and $q_2$, followed by $+1,-1,\ldots$. The enclosed charge beyond the second plane alternates between $q_1+q_2$ and $q_1+q_2+1$. Zero mean field requires $q_2=-\frac12-q_1$. The potential beyond the second plane then alternates between $(4\pi/a)q_1$ and $(4\pi/a)(q_1-\frac12)$. Averaging and screening give
\begin{equation}
L=\frac{4\pi}{a\varepsilon_{\rm g}}\left(q_1-\tfrac14\right),
\qquad 0\le q_1\le\tfrac12 .
\label{family}
\end{equation}
The range of $q_1$ follows if As may enter only the first plane and Ga only the second, the planes they would occupy in the III--V crystal: then $q_1\ge0$ and $q_2\ge-1$. The limit $q_1=0$ is the Ge--Ga interface, and $q_1=\frac12$, $q_2=-1$ is the Ge--As interface. Going from one to the other moves half a unit of charge through one plane spacing. At $q_1=\frac14$, $q_2=-\frac34$, the first-order line-up vanishes. Neutrality thus fixes the field but leaves a continuous range of offsets.

\section{A self-consistent model}

The argument can be tried on a slab whose electrons respond self-consistently. Each atom has four hybrid orbitals, coupled by $-0.05$ Ry within an atom and $-0.20$ Ry along a bond. If $Q_n$ is the core charge minus the electron number on plane $n$, the on-site energy is
\begin{equation}
h_n=\frac{2\pi}{a}\sum_m Q_m|n-m|-UQ_n,\qquad U=0.40\ \text{Ry}.
\end{equation}
The first term is Eq.~(\ref{sheet}) summed over planes; the second adds what the plane average leaves out on the atom itself, namely the repulsion among its electrons and the attraction of its core. The lattice constant is $a=10$ bohr. These are round parameters, not a fit to Ge and GaAs. Eight group-IV planes lie on each side of the III--V layer, and the outward orbitals at the slab ends are removed together with their electrons. Four in-plane wave vectors are sampled. This is a mean-field model without exchange and correlation.

An applied field gives $\varepsilon_{\rm g}=8.528$ in the group-IV slab and $\varepsilon_{\rm s}=7.862$ in the III--V layer. These values then predict runs in which cores, not applied fields, are changed. A single plane with $q=0.05$ should give a slope of $0.6283\times0.05/8.528=0.003684$ Ry per plane; the slab gives 0.003685.

\subsection*{Fields and carriers}

With all core differences reduced to one tenth, an abrupt layer of 12 planes should have a drop of $0.1\times12\times0.6283/8.528=0.0884$ Ry. The computed drop is 0.0885 Ry. From 4 to 12 planes it rises by 0.0590 Ry, while the gap falls from 0.1896 to 0.1306 Ry, also by 0.0590 Ry. The potential drop is closing the gap between states on opposite sides of the layer.

At full core charge the carrier-free slope is $0.6283/7.862=0.0799$ Ry, or 1.09 eV, per plane. The gap of the pure slab at the sampled wave vectors is 0.2140 Ry, which this slope would consume in about 2.7 planes. The self-consistent result, with thermal smearing of 0.010 Ry, is as follows.
\begin{center}
\begin{tabular}{ccc}
III--V planes & drop (Ry) & Eq.~(\ref{drop}) (Ry)\\
2 & 0.123 & 0.160\\
4 & 0.133 & 0.320\\
8 & 0.134 & 0.639\\
16 & 0.134 & 1.279
\end{tabular}
\end{center}
The growth stops, as Eq.~(\ref{carriers}) allows. The plateau is well below the 0.2140 Ry gap of the pure slab, so the estimate of 2.7 planes is not a measured threshold. Even two planes fall 23\% below the carrier-free law; these data do not separate carriers from the failure of a bulk dielectric constant in so thin a layer. The levels that hold the carriers were not examined, so the height of the plateau is left unexplained. It also depends on the smearing, which corresponds to about 1600 K, and should not be read as a low-temperature property of the model. The tabulated drop is also measured from end to end, so it includes the potential changes at the two interfaces and in the group-IV planes next to them, and need not equal the drop $\Delta$ inside the layer in Eq.~(\ref{carriers}).

The neutrality condition was tested at full core charge. For $x=0.52$, Eq.~(\ref{xlaw}) predicts $-1.2566\times0.02/7.862=-0.003197$ Ry per plane, and the slab gives the same value to the digits shown. A layer with a Ge--Ga interface on one side and a Ge--As interface on the other has an inner slope of only $-3\times10^{-6}$ Ry per plane. No mirror symmetry forces that field to vanish.

\subsection*{Line-ups}

For weak cores, at one twentieth of full charge, the line-ups divided by that factor are $-0.0368$ Ry for the mixed cation plane and $+0.0369$ Ry for the mixed anion plane. Equation~(\ref{lineup}) gives $\pi/(10\times8.528)=0.0368$ Ry in magnitude.

At full charge they are $-0.0366$ and $+0.0390$ Ry. Their difference is 0.0756 Ry, or 1.03 eV, compared with 0.0737 Ry, or 1.00 eV, from Eq.~(\ref{difference}). The linear law is 2.5\% below the full result. Cation and anion levels inside the layer both shift by 0.0756 Ry between the two interfaces, as a change of offset requires. The slab with unlike interfaces shows the same difference between its two group-IV ends.

The full-charge line-ups are not quite opposite: their mean is $+0.0012$ Ry. The two-plane profile with $q_1=\frac14$ gives $+0.0004$ Ry, and its charge-reversed form $+0.0020$ Ry, again with mean 0.0012 Ry. Reversal changes the sign of every odd order in $q$, so this common part is of even order. It is small beside the dipole difference, but it shows that the zero line-up of the two-plane profile is a first-order result.

\section{Ge and GaAs}

For the real pair, $a$ is roughly 11 bohr, and the electronic dielectric constants are roughly 16 for Ge and 11 for GaAs. Equation~(\ref{difference}) contains $\varepsilon_{\rm g}$, but first order in $q$ does not distinguish the two constants; using each in turn gives about 0.5 to 0.7 eV, smaller than the model's 1.03 eV mainly because the model screens less. The gap of the model slab at the sampled wave vectors, about 2.9 eV, is also far above the rough real gaps of 0.7 eV in Ge and 1.4 eV in GaAs. With $\varepsilon=11$, the carrier-free slope would be about 0.7 eV per GaAs plane. By this bulk estimate, one or two planes would already give a drop as large as these gaps. Real atoms also relax. If the lattice response of GaAs is represented by raising its dielectric constant from about 11 to 13, an estimate based on that constant falls by about 15\%. This rescaling does not describe the relaxation of the interface bonds themselves, which was not computed. Intermixing has a larger effect than the rescaling: within the family of Eq.~(\ref{family}), it can move the offset through the whole difference between the two mixed interfaces.

For an offset calculation meant to describe an insulating, carrier-free junction, the layer charges should therefore satisfy the neutrality condition, and the composition of each interface plane should be reported with the offset. If the actual composition is unknown, the two one-plane mixtures give the range spanned by the neutral one- and two-plane profiles considered here, to first order and before relaxation. This range is not a bound for wider mixing. The neutral three-plane profile $+\frac12,-\frac12,+\frac12$ followed by $-1,+1,\ldots$ has, by Eq.~(\ref{slope}), a potential alternating between $4\pi/a$ and $2\pi/a$, and hence a first-order line-up of $3\pi/(a\varepsilon_{\rm g})$, three times the Ge--As value. The numerical output lists the remaining values.

\section*{Computed results}
\begin{verbatim}
lattice constant a = 10.0 bohr
intra-atomic coupling = 0.05 Ry
bond coupling = 0.20 Ry
on-site repulsion = 0.40 Ry
smearing, insulating slabs = 0.004 Ry
smearing, full-core abrupt slabs = 0.010 Ry
group-IV planes on each side = 8
gap of pure group-IV slab (sampled k) = 0.2140 Ry
dielectric constant, group IV = 8.528
dielectric constant, III-V = 7.862
bond excess, abrupt cation side = -0.50 e/atom
bond excess, abrupt anion side = +0.50 e/atom
bond excess, mixed plane = +0.00 e/atom
single plane q = 0.05: slope = 0.003685 Ry/plane
single plane, law = 0.003684 Ry/plane
bare abrupt slope 2 pi/a = 0.6283 Ry/plane
screened abrupt slope, III-V eps = 0.0799 Ry/plane
same slope = 1.087 eV/plane
gap / screened slope = 2.68 planes
weak-core factor = 0.10
weak,  4 planes: drop 0.02950, law 0.02947, gap 0.1896 Ry
weak,  8 planes: drop 0.05899, law 0.05894, gap 0.1601 Ry
weak, 12 planes: drop 0.08849, law 0.08841, gap 0.1306 Ry
full,  2 planes: drop 0.1228, carrier-free law 0.1598 Ry
full,  4 planes: drop 0.1329, carrier-free law 0.3197 Ry
full,  8 planes: drop 0.1335, carrier-free law 0.6394 Ry
full, 12 planes: drop 0.1336, carrier-free law 0.9590 Ry
full, 16 planes: drop 0.1336, carrier-free law 1.2787 Ry
small-core factor for line-ups = 0.05
line-up/factor, mixed cation plane = -0.03678 Ry
line-up/factor, mixed anion plane = +0.03690 Ry
law pi/(a eps) = 0.03684 Ry
two-plane profile, line-up/factor = +0.00006 Ry
reversed two-plane, line-up/factor = +0.00006 Ry
full cores, mixed cation plane line-up = -0.03659 Ry
full cores, mixed anion plane line-up = +0.03898 Ry
full cores, offset difference = 0.07557 Ry
full cores, offset difference = 1.028 eV
linear law 2 pi/(a eps) = 0.07368 Ry
linear law 2 pi/(a eps) = 1.002 eV
shift of cation levels = 0.07557 Ry
shift of anion levels = 0.07557 Ry
full cores, two-plane line-up = +0.00042 Ry
full cores, reversed two-plane line-up = +0.00196 Ry
unlike mixed interfaces: inner slope = -0.000003 Ry/plane
unlike mixed interfaces: end-to-end drop = 0.07557 Ry
x = 0.52: slope = -0.003197 Ry/plane
x = 0.52: law = -0.003197 Ry/plane
\end{verbatim}
